# Why valley-Zeeman splitting vanishes for graphene on a TMD at 30°

A vertical mirror reverses the out-of-plane spin $s_z$. If it also exchanges the graphene valleys $\tau=\pm1$, the product $\tau s_z$ survives; if it keeps each valley in place, $\tau s_z$ changes sign and is forbidden. Graphene has both kinds of mirror. A monolayer transition-metal dichalcogenide (TMD) has one set of vertical mirrors, and the twist decides which kind of graphene mirror it meets. At $0^\circ$ it meets the first kind, at $30^\circ$ the second.

## The two mirrors

Put a graphene lattice vector of length $a$ along $x$, the zigzag direction. An A atom sits at the origin and its B neighbour at $(0,a/\sqrt3)$. The valley $\tau=+1$ is at $\mathbf K=(4\pi/3a,0)$ and $\tau=-1$ at $-\mathbf K$. Near them

$$H=\hbar v(\tau\sigma_xk_x+\sigma_yk_y)+\tfrac12\lambda_{VZ}\,\tau s_z+H_R ,$$

with Pauli matrices $\sigma$ for the sublattice and $s$ for spin. The valley-Zeeman term alone splits the spins by $|\lambda_{VZ}|$. In valley $\tau=+1$ the usual Rashba term is

$$H_R=\tfrac12\lambda_R(\sigma_xs_y-\sigma_ys_x),$$

up to a rotation of the spin axes about $z$.

The mirror $x\to-x$ contains a C–C bond. It keeps A and B but sends $\mathbf K$ to $-\mathbf K$. The mirror $y\to-y$, taken about the line halfway along that bond, exchanges A and B but leaves $\mathbf K$ unchanged.

Spin transforms like the angular momentum $\mathbf L=\mathbf r\times\mathbf p$. Under $y\to-y$ both $y$ and $p_y$ change sign, so $L_z=xp_y-yp_x$ and $L_x=yp_z-zp_y$ are reversed, while $L_y=zp_x-xp_z$ is kept. Under $x\to-x$ the same reasoning reverses $L_y$ and $L_z$. Both mirrors reverse $s_z$.

In the TMD each vertical mirror contains the in-plane projection of a metal–chalcogen bond. Let the twist $\theta$ be zero when the zigzag directions are parallel. The projected bonds, drawn from chalcogen to metal, then point along $90^\circ+\theta$, $210^\circ+\theta$ and $330^\circ+\theta$.

At $\theta=0$ one bond lies along $y$, so the common mirror is $x\to-x$:

$$\tau s_z\to(-\tau)(-s_z)=\tau s_z .$$

The term is allowed. At $\theta=30^\circ$ one bond points along $360^\circ$, that is, along $x$. The common mirror is now $y\to-y$:

$$\tau s_z\to\tau(-s_z)=-\tau s_z .$$

Invariance requires $\lambda_{VZ}=-\lambda_{VZ}$, hence $\lambda_{VZ}(30^\circ)=0$.

The same mirror does not remove all spin splitting. At $\mathbf K$ it is represented by $U=\sigma_x\otimes is_y$. Conjugation by $\sigma_x$ keeps $\sigma_x$ and reverses $\sigma_y,\sigma_z$; conjugation by $is_y$ keeps $s_y$ and reverses $s_x,s_z$. Therefore

$$\sigma_xs_y\to\sigma_xs_y,\qquad \sigma_ys_x\to(-\sigma_y)(-s_x)=\sigma_ys_x,$$

and the usual Rashba term is allowed. The radial combination $\sigma_xs_x+\sigma_ys_y$ changes sign and is forbidden.

## The zero as part of an angular law

Two further operations relate different twists. They assume rigid, incommensurate layers, for which the sideways position of the TMD is immaterial, as shown below.

Reflect the whole bilayer by $x\to-x$. Graphene returns to itself, the TMD goes from $\theta$ to $-\theta$, and $\tau s_z$ is unchanged. Thus $\lambda_{VZ}(-\theta)=\lambda_{VZ}(\theta)$.

Now rotate everything by $180^\circ$ about $z$. Graphene returns to itself with its valleys exchanged, while $s_z$ is kept, so $\tau s_z$ changes sign. The TMD goes to $\theta+180^\circ$, equivalent to $\theta+60^\circ$ because of its threefold axis. Thus

$$\lambda_{VZ}(\theta+60^\circ)=-\lambda_{VZ}(\theta).$$

Evenness leaves only cosines in a Fourier series. The period of $120^\circ$ restricts them to $\cos(3l\theta)$ with integer $l$. A shift by $60^\circ$ multiplies $\cos(3l\theta)$ by $(-1)^l$, so $l$ must be odd:

$$\lambda_{VZ}(\theta)=\sum_{n\ge0}c_n\cos[3(2n+1)\theta].$$

Every term vanishes at $30^\circ$. Replacing $\theta$ by $-\theta$ in the $60^\circ$ relation and using evenness gives $\lambda_{VZ}(60^\circ-\theta)=-\lambda_{VZ}(\theta)$: the coupling changes sign through the zero.

## How tunnelling carries out the cancellation

Let $t_\alpha(\mathbf R-\mathbf r)$ be the amplitude from a carbon $p_z$ orbital at $\mathbf r$ to TMD orbital $\alpha$ at in-plane position $\mathbf R$. Let $N_g,N_t$ be the numbers of graphene and TMD cells and $\Omega_g,\Omega_t$ their areas. Between normalized Bloch states,

$$T_{\alpha a}=\frac1{\sqrt{N_gN_t}}\sum_{\mathbf R,\mathbf r}e^{-i\mathbf k\cdot\mathbf R+i\mathbf K\cdot\mathbf r}\,t_\alpha(\mathbf R-\mathbf r).$$

Write $t_\alpha(\boldsymbol\rho)=\int d^2q\,\hat t_\alpha(\mathbf q)e^{i\mathbf q\cdot\boldsymbol\rho}/(2\pi)^2$. The sum over carbon sites $\mathbf r=\mathbf L+\boldsymbol\tau_a$ forces $\mathbf q=\mathbf K+\mathbf G$, with $\mathbf G$ a graphene reciprocal vector, and gives $(2\pi)^2e^{-i\mathbf G\cdot\boldsymbol\tau_a}/\Omega_g$. The sum over TMD sites, displaced by $\mathbf d$, forces $\mathbf q=\mathbf k+\tilde{\mathbf G}$ and gives $N_te^{i\tilde{\mathbf G}\cdot\mathbf d}$. The layers cover the same area, $N_g\Omega_g=N_t\Omega_t$, so the prefactor is $\sqrt{N_t/N_g}/\Omega_g=1/\sqrt{\Omega_g\Omega_t}$. Each process has amplitude

$$\frac{\hat t_\alpha(\mathbf K+\mathbf G)}{\sqrt{\Omega_g\Omega_t}}\,e^{-i\mathbf G\cdot\boldsymbol\tau_a}e^{i\tilde{\mathbf G}\cdot\mathbf d}.$$

Next eliminate the TMD. With amplitudes $c$ in graphene at its Dirac point and $b$ in the TMD, the Schrödinger equation reads $Ec=T^\dagger b$ and $Eb=Tc+H_tb$. The second equation gives $b=(E-H_t)^{-1}Tc$; insertion into the first gives $H_{\rm eff}=T^\dagger(E-H_t)^{-1}T$.

To return to $\mathbf K$, an electron that entered through $(\mathbf G,\tilde{\mathbf G})$ and left through $(\mathbf G',\tilde{\mathbf G}')$ must satisfy $\mathbf G-\mathbf G'=\tilde{\mathbf G}-\tilde{\mathbf G}'$. Incommensurate lattices share no nonzero reciprocal vector, so both differences vanish. The phase containing $\mathbf d$ cancels, which is why registry is immaterial at this order. At higher orders the electron enters and leaves the TMD several times. Returning to $\mathbf K$ then requires the signed sum of all the $\mathbf G$ to equal that of all the $\tilde{\mathbf G}$, so both sums vanish and $\mathbf d$ cancels again. The second-order result is

$$H_{ab}=\sum_{\mathbf G}e^{i\mathbf G\cdot(\boldsymbol\tau_a-\boldsymbol\tau_b)}M(\mathbf q),\qquad M=\frac{\hat t^\dagger(E-H_t(\mathbf q))^{-1}\hat t}{\Omega_g\Omega_t},$$

where $M$ is a $2\times2$ spin matrix. Since $H_{AA}=H_{BB}$, terms containing $\sigma_z$ are absent at second order.

To extract the coupling, multiply $H_{\rm eff}$ by $s_z$ and take a quarter of its four-dimensional trace. This equals $\lambda_{VZ}/2$. Both sublattices contribute $\sum_{\mathbf q}\mathrm{Tr}[s_zM(\mathbf q)]$, so

$$\lambda_{VZ}=2\cdot\tfrac14\cdot2\sum_{\mathbf q}\mathrm{Tr}[s_zM(\mathbf q)]=\sum_{\mathbf q}\mathrm{Tr}[s_zM(\mathbf q)].$$

At $30^\circ$ the mirror gives $M(q_x,-q_y)=s_yM(q_x,q_y)s_y$. For $\mathbf q=\mathbf K$, where $q_y=0$,

$$\mathrm{Tr}[s_zM]=\mathrm{Tr}[s_zs_yMs_y]=\mathrm{Tr}[s_ys_zs_yM]=-\mathrm{Tr}[s_zM]=0 .$$

The other two momenta of length $|\mathbf K|$ follow by threefold rotation, so each of the three shortest contributions is zero by itself. Longer momenta either lie on the mirror line and vanish, or cancel against their mirror partners.

## A model with the required symmetry

A minimal layer suffices to give these statements a size. It has three $p$ orbitals on each chalcogen X and one $s$ orbital on each metal M. With $\mathbf n$ the unit vector along a bond, the nearest-neighbour hoppings are

$$t^{XX}_{\alpha\beta}=V_\sigma n_\alpha n_\beta+V_\pi(\delta_{\alpha\beta}-n_\alpha n_\beta),\qquad t^{XM}_\alpha=V_{sp}n_\alpha ,$$

with $\mathbf n$ from X to M in the second. In $H_t(\mathbf q)$ each hopping is multiplied by $e^{i\mathbf q\cdot\boldsymbol\delta}$, where $\boldsymbol\delta$ is the in-plane bond vector. Spin–orbit coupling on X is $\Lambda\,\mathbf L\cdot\mathbf s/2$, with $\mathbf L$ in units of $\hbar$. The metal site breaks the in-plane twofold symmetry, and the geometry supplies the mirrors; no valley-Zeeman term is inserted.

The parameters are $V_\sigma=0.3$, $V_\pi=-0.05$, $V_{sp}=1.0$ and $\Lambda=0.4$ eV, site energies $-1.6$ eV for $p$ and $+1.6$ eV for $s$, and an X–M height of 0.17 nm. The lattice constants are 0.246 nm for graphene and 0.330 nm for the TMD. When bond lengths change, TMD hoppings scale as the inverse square of the length. Graphene has nearest-neighbour hopping of magnitude 2.7 eV.

Carbon couples to X through

$$t_z=V_ze^{-\rho^2/2w^2},\qquad t_{x,y}=V_{xy}\frac{\rho_{x,y}}w e^{-\rho^2/2w^2},$$

with $V_z=0.5$ eV, $V_{xy}=0.2$ eV and $w=0.1$ nm. The Gaussian integral gives $\hat t_z=V_zg$ with $g=2\pi w^2e^{-q^2w^2/2}$. A factor $\rho_x$ becomes $i\partial/\partial q_x$ in the transform, so $\hat t_x=V_{xy}(i/w)\partial g/\partial q_x=-iV_{xy}wq_xg$, and likewise for $y$.

Since $|\mathbf K|=17.03$ nm$^{-1}$, $K^2w^2/2=1.45$. The next momenta have length $2|\mathbf K|$, and their $\hat t_z$ is smaller by $e^{-3(1.45)}=0.013$. This is why three momenta dominate.

The second-order results at $E=0$ are:

| $\theta$ | $\lambda_{VZ}$ (meV) | $\lambda_R$ (meV) |
|---:|---:|---:|
| 0° | 1.683 | 3.464 |
| 15° | 0.902 | 2.215 |
| 29° | 0.033 | 0.573 |
| 30° | 0 | 0.555 |
| 31° | −0.033 | 0.573 |
| 45° | −0.902 | 2.215 |
| 60° | −1.683 | 3.464 |

At $0^\circ$ each shortest momentum contributes 0.561 meV, and $3\times0.561=1.683$ meV. At $30^\circ$ each contribution is zero to rounding, as the trace argument requires. The Rashba coupling is smallest at $30^\circ$ among the computed angles, but it remains finite.

Sampled every 7.5°, the curve gives 1.467, 0.214 and −0.010 meV for the first three Fourier coefficients. Harmonics above $\cos24\theta$ fold into these values and shift the third by about 0.001 meV. Their sum, 1.671 meV, is 0.7% below the value at $0^\circ$. They describe the slope at the zero less well. Differentiating the series there gives a magnitude $3(1.467-3\times0.214-5\times0.010)=2.32$ meV per radian, or 0.041 meV per degree, against 0.033 meV for the actual one-degree change. Higher harmonics matter more for the slope because differentiation multiplies each by its order.

## Explicit atoms and the role of registry

The momentum formula can be compared with periodic cells in which every atom and hopping is present. Let $P$ contain the four Dirac states: two sublattices times two spins. Eliminating all other states gives

$$H_{\rm eff}(E)=E-[P^\dagger(E-H)^{-1}P]^{-1}.$$

With tunnelling reduced to one tenth, the resulting $\lambda_{VZ}$ is divided by $0.1^2$ for comparison with second order. In four cells, with twists of $0^\circ$, $-5.21^\circ$, $14.39^\circ$ and $-27.00^\circ$, the two results agree within 0.04% of the formula. At $0^\circ$, for instance, they are 1.6974 and 1.6971 meV. The TMD lattice constant is adjusted slightly to close each cell, so these values differ from the table's.

At full tunnelling the aligned cell gives 1.730 meV instead of 1.697 meV: higher orders add 2.0% to the second-order value.

A periodic cell at $30^\circ$ can be built from $7\times7$ graphene cells and 27 TMD cells. Its $\lambda_{VZ}$ is below $10^{-14}$ meV both for a mirror-symmetric registry and for one without the mirror. The first zero is required by symmetry. The second is a weak test, since that registry lies only 0.0003 nm from a mirror-symmetric one. There is a more general reason to expect weak registry dependence: the shortest reciprocal vector shared by the lattices has length $9|\mathbf K|$. Two momenta separated by it satisfy $q^2+q'^2\ge81K^2/2$, so their second-order product carries a Gaussian factor no larger than $e^{-40.5(1.45)}\approx e^{-59}$. This bound holds at second order only. Higher orders divide the shared vector among more factors and are much less suppressed: at full tunnelling $\lambda_R$ varies with registry by about $5\times10^{-11}$ meV, while $\lambda_{VZ}$ stays at the rounding level. A commensurate structure with a short shared vector and an unsymmetrical registry has weaker protection, although the effect can still be small: $2\times2$ graphene cells on three TMD cells, with a shared vector of length $3|\mathbf K|$, give $\lambda_{VZ}$ of order $10^{-6}$ meV in this model.

## What remains in the bands

Away from the Dirac point, let $\hbar vk$ greatly exceed both spin couplings and take $\mathbf k$ along $x$ in valley $\tau=+1$. The conduction state has $\langle\sigma_x\rangle=1$ and $\langle\sigma_y\rangle=0$. To leading order its spin Hamiltonian is

$$H_s=\hbar vk+\tfrac12(\lambda_{VZ}s_z+\lambda_Rs_y).$$

The bracket is a vector of length $\sqrt{\lambda_{VZ}^2+\lambda_R^2}$ multiplying the spin matrices. Its eigenvalues are plus and minus that length, hence

$$\Delta=\sqrt{\lambda_{VZ}^2+\lambda_R^2},\qquad \langle s_z\rangle_{\rm upper}=\frac{\lambda_{VZ}}{\sqrt{\lambda_{VZ}^2+\lambda_R^2}} .$$

If Rashba coupling were absent, $\Delta$ would reduce to $|\lambda_{VZ}|$ and the spins would point out of plane. At $30^\circ$ the opposite limit holds: $\Delta=|\lambda_R|$ and $\langle s_z\rangle=0$.

Diagonalizing the full cells at $k=0.05$ nm$^{-1}$ bears this out. For the formula, both couplings are taken from the exact reduction of the same cell at the mean energy of the two states, so they differ from the table's second-order values at $E=0$. At $0^\circ$ the splitting is 3.52 meV, 3.0% below the formula's 3.63 meV, and $\langle s_z\rangle$ is 0.442 against 0.441. The formula leaves out the momentum dependence of tunnelling and the weight of the state in the TMD; their separate shares were not computed. At $30^\circ$ both splittings are 0.543 meV and the out-of-plane spin is zero, as the mirror requires for $\mathbf k$ along $x$. In other directions the mirror allows a small out-of-plane spin beyond leading order. The spin texture has changed character while a gap between the spin branches remains.

## Which disturbances restore the coupling

A twist error $\delta$ enters linearly, because

$$\cos[3(2n+1)(30^\circ+\delta)]=-(-1)^n\sin[3(2n+1)\delta].$$

In the example one degree gives 0.033 meV, or 2.0% of the aligned value.

Uniform strain of the TMD is gentler. Describe its anisotropic part by $\epsilon_+=\epsilon_{xx}-\epsilon_{yy}+2i\epsilon_{xy}$. A rotation by $\alpha$ multiplies it by $e^{2i\alpha}$, so a $120^\circ$ rotation leaves $|\epsilon_+|^2$ and $\epsilon_+^3$ unchanged, but not $\epsilon_+$ or $\epsilon_+^2$. The mirror $y\to-y$ turns $\epsilon_+$ into its complex conjugate and reverses $\lambda_{VZ}$. The lowest allowed term is therefore $\mathrm{Im}\,\epsilon_+^3$. For uniaxial strain $\epsilon$ at angle $\alpha$ to the mirror, $\epsilon_+=\epsilon e^{2i\alpha}$ and

$$\lambda_{VZ}(30^\circ)\propto\epsilon^3\sin6\alpha .$$

At $\alpha=15^\circ$, doubling the strain from 0.2% to 0.4% multiplies the coupling by 8.008, close to $2^3$. At 1% it is only $3.2\times10^{-6}$ meV in magnitude. This cubic law concerns $\lambda_{VZ}$ alone. With the threefold axis broken, terms in $\sigma_xs_z$ and $\sigma_ys_z$ appear already at first order in strain, about $10^{-3}$ meV at 1%. They give the band states an out-of-plane spin of about $\pm0.002$ that changes sign with the direction of $\mathbf k$, against about 0.056 in all directions for a one-degree twist error, both at $k=0.05$ nm$^{-1}$. Graphene is held unstrained here, and the strain contains no rotation; a rotation would act as a twist error.

A chiral distortion shows that the mirror, not the threefold axis, protects the zero. Rotating the $p$-orbital axes by $5^\circ$ relative to the X–M bonds preserves threefold and time-reversal symmetry but breaks the vertical mirrors. At $30^\circ$ this produces 0.069 meV. A uniform out-of-plane electric field, by contrast, respects the vertical mirrors and cannot restore the coupling. Out-of-plane magnetization reverses under them and can permit a term in $s_z$.

## The scale in a device

The example lies in the rough regime of graphene on WSe$_2$, whose lattice constants are close to those used and whose proximity spin couplings are of order 1 meV. It is not a WSe$_2$ band calculation: the metal $d$ orbitals, the far chalcogen layer, relaxation and self-consistent charge transfer are absent. Its gap, $2.18+0.65=2.83$ eV, is larger than the roughly 2 eV of the real monolayer. The finite couplings, including the Rashba coupling at $30^\circ$, are therefore estimates of scale, whereas the zero of $\lambda_{VZ}$ rests on symmetry. Real stacks break the assumption of perfect alignment; a one-degree error moves the model's value from zero to 0.033 meV.

Resolving the splitting is a separate matter. At density $n=10^{12}$ cm$^{-2}$, $k_F=\sqrt{\pi n}=0.177$ nm$^{-1}$ and the Fermi energy is 102 meV. For mobility $\mu=10^4$ cm$^2$/Vs, the transport lifetime is $\tau_{tr}=\mu\hbar k_F/(ev)$, so $\hbar/\tau_{tr}=ev/(\mu k_F)=4.9$ meV. This exceeds the model's spin splittings at both $0^\circ$ and $30^\circ$. At fixed density, ten times the mobility would reduce it to 0.49 meV, comparable to the Rashba splitting at $30^\circ$. That splitting is 0.555 meV at the Dirac point in second order; at $k_F$ in the full cell it ranges with direction from 0.51 to 0.58 meV for electrons and from 0.49 to 0.59 meV for holes. Levels are broadened according to the quantum lifetime, which small-angle scattering can make shorter than $\tau_{tr}$, so these figures are optimistic estimates of the broadening. Thermal energy is 0.345 meV at 4 K and 25.9 meV at 300 K. Failure to resolve a splitting in such a sample would not establish the symmetry zero; the distinguishing signs, within one valley, are the near-complete loss of out-of-plane spin polarization at $30^\circ$ and its opposite signs at smaller and larger twists. Summed over both valleys, this polarization cancels at every twist because of time-reversal symmetry. The numerical output lists the remaining angles and inputs.

## Computed values

```
Lattice constants, graphene and layer: 0.246, 0.330 nm
Layer p and s site energies: -1.60, 1.60 eV
Layer pp-sigma, pp-pi, sp: 0.3, -0.05, 1.0 eV
X-M height: 0.17 nm; atomic SOC: 0.40 eV
Tunnelling z, xy: 0.5, 0.2 eV; width 0.1 nm
Graphene hopping: 2.70 eV; |K|: 17.028 1/nm
Layer band edges from Dirac energy: -0.650, 2.178 eV
Twist  0 deg: lambda_VZ +1.68324 meV, lambda_R 3.4643 meV
Twist 10 deg: lambda_VZ +1.26770 meV, lambda_R 2.8281 meV
Twist 15 deg: lambda_VZ +0.90219 meV, lambda_R 2.2151 meV
Twist 20 deg: lambda_VZ +0.52459 meV, lambda_R 1.5459 meV
Twist 25 deg: lambda_VZ +0.20071 meV, lambda_R 0.9041 meV
Twist 29 deg: lambda_VZ +0.03303 meV, lambda_R 0.5731 meV
Twist 30 deg: lambda_VZ +0.00000 meV, lambda_R 0.5554 meV
Twist 31 deg: lambda_VZ -0.03303 meV, lambda_R 0.5731 meV
Twist 35 deg: lambda_VZ -0.20071 meV, lambda_R 0.9041 meV
Twist 45 deg: lambda_VZ -0.90219 meV, lambda_R 2.2151 meV
Twist 60 deg: lambda_VZ -1.68324 meV, lambda_R 3.4643 meV
Harmonics cos(3x), cos(9x), cos(15x): +1.46719, +0.21395, -0.01028 meV
One shortest momentum at 0 deg: +0.56099 meV
Largest of three at 30 deg: 1.7e-15 meV
Cell +0.00 deg, explicit/formula: +1.69740/+1.69708 meV
Cell -5.21 deg, explicit/formula: +1.51511/+1.51485 meV
Cell +14.39 deg, explicit/formula: +0.94154/+0.94158 meV
Cell -27.00 deg, explicit/formula: +0.11933/+0.11937 meV
30 deg cell, mirror registry |VZ|: 5.2e-15 meV
30 deg cell, other registry |VZ|: 2.6e-15 meV
Distance from K in band test: 0.050 1/nm
Bands 0 deg, gap direct/formula: 3.5224/3.6327 meV
  upper-state <s_z> direct/formula: +0.4417/+0.4406
Bands 30 deg, gap direct/formula: 0.5426/0.5426 meV
  upper-state <s_z> direct/formula: +0.0000/+0.0000
Aligned cell VZ, full/second order: +1.73038/+1.69708 meV
Higher-order change: +1.96 percent
VZ at 30 deg, 1 percent strain 15 deg off mirror: -3.19e-06 meV
Oblique-strain ratio on doubling strain: 8.008
VZ at 30 deg, 5 deg chiral control: +0.06876 meV
Thermal energy at 4 K: 0.345 meV
Thermal energy at 300 K: 25.852 meV
Carrier density: 1.0e+12 cm^-2; mobility: 1.0e+04 cm2/Vs
Fermi energy: 101.95 meV; lifetime broadening: 4.930 meV
```
